# Why a vacancy does not cost four bond energies

**The argument under review**

The argument concerns a neutral vacancy in an elemental crystal of diamond structure, such as silicon or germanium. It runs as follows. "Each atom has four bonds. To make a vacancy, one atom must be taken out, so four bonds are cut. If a bond is worth $E_b$, the formation energy is $4E_b$. Whatever the neighbours do afterwards is a detail of the defect, not part of its cost."

The first two sentences are correct. To judge the rest, we must ask where the removed atom is at the end, whether the energy of a cut bond equals the average energy of a bond in the crystal, and what the four neighbours do with their unpaired electrons.

**What is being compared**

Let $E(N)$ be the energy of a perfect periodic crystal of $N$ atoms and $\mu=E(N)/N$ its energy per atom. Let $E(N-1)$ be the energy of the same cell, at the same lattice constant, with one atom missing. Temperature is zero. A formation energy compares two states with the same number of atoms. The removed atom must therefore be counted, and in an elemental crystal in equilibrium it goes to more crystal of the same kind:

$$E_f=E(N-1)-(N-1)\mu=E(N-1)-E(N)+\mu .$$

The second form follows from $E(N)=N\mu$.

A surface shows how the atom gets there. Put it at a kink, the end of an unfinished row on a surface step. Adding atoms at kinks one after another extends the crystal while, on average, leaving its surface as it was. The average energy change per added atom is thus $\mu$.

The argument under review instead leaves the atom alone in vacuum. With $E_{\rm atom}$ the energy of a free atom, that process costs

$$E_{\rm rem}=E(N-1)+E_{\rm atom}-E(N).$$

The cohesive energy is $E_{\rm coh}=E_{\rm atom}-\mu$, positive for a bound crystal. Solving the previous line for $E(N-1)-E(N)$ and inserting it into $E_f$ gives

$$E_f=E_{\rm rem}-E_{\rm atom}+\mu=E_{\rm rem}-E_{\rm coh}.$$

This is bookkeeping and assumes nothing about bonds. The energy returned by the reservoir is the whole cohesive energy of one atom.

**Counting bonds correctly**

Each atom has four bonds and each bond belongs to two atoms, so there are two bonds per atom. The bond energy is defined by

$$E_{\rm coh}=\tfrac12\,(4E_b)=2E_b .$$

Suppose first that bonds are independent: each contributes $-b$ whatever happens elsewhere, and an unbonded orbital contributes zero. The full crystal has $2N$ bonds. Removing an atom destroys four, and the neighbours do not move. Then

$$E(N)=-2Nb,\qquad E(N-1)=-(2N-4)b,$$

$$\mu=-2b,\qquad E_{\rm atom}=0 .$$

Removal to vacuum costs

$$E_{\rm rem}=-(2N-4)b+2Nb=4b,$$

while the formation energy is

$$E_f=-(2N-4)b+2(N-1)b=2b .$$

The author's number is right for removal to vacuum and too large by a factor of two for formation. Nothing has relaxed yet, so this factor comes from the reservoir alone.

It would be equally wrong to replace "four bonds" by "two bonds" as a law. The result $2b$ rests on independent bonds and frozen neighbours. For a real crystal I write

$$E_{\rm rem}=4E_b+\delta,$$

where $E_{\rm rem}$ refers to the unrelaxed hole and $\delta$ measures the failure of bond energies to add. If relaxation then lowers the energy by $G$,

$$E_f=4E_b+\delta-E_{\rm coh}-G=2E_b+\delta-G .$$

Here $G\ge0$, because the unrelaxed positions are among those over which the energy is minimized. No such argument fixes the sign of $\delta$.

**A crystal in which every term can be computed**

To give these terms values I take a model crystal with round parameters, not assigned to any material. Each atom has one $s$ and three $p$ orbitals, orthogonal to those of other atoms, with energies $E_s=-0.45$ Ry and $E_p=0$. At the bond length $d=4.40$ bohr the hopping elements are $V_{ss}=-0.15$, $V_{sp}=0.14$, $V_{pp\sigma}=0.22$ and $V_{pp\pi}=-0.06$ Ry. The total energy is

$$E=2\sum_{\rm occ}\varepsilon_k+\sum_{i<j}\Phi f_{4.5}(r_{ij}),$$

and the hoppings are multiplied by $f_2(r)$, where

$$f_n(r)=\left(\frac dr\right)^{n}\exp\left\{n\left[\left(\frac{d}{r_c}\right)^6-\left(\frac{r}{r_c}\right)^6\right]\right\},\quad r_c=1.6\,d .$$

Thus $f_n(d)=1$. The repulsion strength $\Phi=0.2516$ Ry follows from requiring zero pressure at $d$. The free atom is $s^2p^2$, with $E_{\rm atom}=2E_s+2E_p=-0.90$ Ry. Electrons interact through no explicit term, so spin polarization and charge self-consistency are left out.

In a periodic cell of 64 atoms, $\mu=-1.3491$ Ry. Hence

$$E_{\rm coh}=-0.9000+1.3491=0.4491\ {\rm Ry},$$

and $E_b=0.2245$ Ry. The author's estimate would be $4E_b=0.898$ Ry, or 12.2 eV.

Taking one atom to vacuum, with all others fixed, costs $E_{\rm rem}=0.9292$ Ry. So $\delta=0.9292-0.8981=0.0311$ Ry, and returning the atom to the crystal gives

$$E_f^{\rm ideal}=0.9292-0.4491=0.4801\ {\rm Ry}.$$

**Why bond energies do not simply add**

The small $\delta$ might suggest that bonds in this crystal are nearly independent. They are not, as a comparison with isolated bonds shows.

Let $\mathbf u$ point from atom $i$ to its neighbour $j$. The hybrids facing each other are $h_i=\frac12(s_i+\sqrt3\,p_{u,i})$ and $h_j=\frac12(s_j-\sqrt3\,p_{u,j})$. With $\langle s_i|H|p_{u,j}\rangle=V_{sp}$ and $\langle p_{u,i}|H|s_j\rangle=-V_{sp}$,

$$\langle h_i|H|h_j\rangle=\tfrac14\left(V_{ss}-2\sqrt3V_{sp}-3V_{pp\sigma}\right)=-V_h,$$

so $V_h=0.3237$ Ry. Two electrons in the bonding combination gain $2V_h$, and the repulsion costs $\Phi$:

$$b=2V_h-\Phi=0.396\ {\rm Ry}.$$

A crystal containing only these facing couplings, with hybrid energy set to zero, was diagonalized with and without one atom. Removal cost 1.584 Ry and formation 0.792 Ry. This tests the counts $4b$ and $2b$ derived above.

In the $sp^3$ crystal $b$ is not the bond energy, because a free atom does not hold one electron in each hybrid. Four singly occupied hybrids correspond to $sp^3$, with energy $E_s+3E_p$. Relative to $s^2p^2$ this costs the promotion energy

$$P=(E_s+3E_p)-(2E_s+2E_p)=E_p-E_s=0.45\ {\rm Ry}.$$

Consider a reference state in which electrons stay in isolated bonds and each dangling hybrid holds one electron. Keeping nearest-neighbour repulsion, its cohesive energy is $2b-P$. Four of its average bond energies are twice that, $4b-2P$. Removing an atom destroys four bonds, but only the removed atom returns to $s^2p^2$, so removal costs $4b-P$. Therefore

$$\delta_0=(4b-P)-(4b-2P)=P=0.45\ {\rm Ry}.$$

The average bond energy, $b-P/2$, has a quarter of the promotion energy of each partner charged to it. When a bond is cut around a vacancy, the neighbour left behind remains promoted in this reference state.

The full calculation gives $\delta=0.031$ Ry. Everything missing from the reference state therefore contributes $0.031-0.45\approx-0.42$ Ry: electrons spreading beyond single bonds, rehybridization of the neighbours, and coupling among the dangling orbitals. Repulsion between more distant atoms does not enter. Removing an atom takes away twice its share of the pair energy, and $4E_b=2E_{\rm coh}$ contains the same amount. The small $\delta$ is a cancellation between two large terms, so it gives no licence to treat bonds as independent.

**The four unpaired electrons**

The manuscript's last claim is that the neighbours' response is not part of the cost. The formation energy refers to the relaxed defect, so the response belongs to it by definition. What remains is to find its mechanism and size.

Label the four inward-pointing dangling hybrids 1 to 4. To leading order, give each energy $\varepsilon$ and each pair the matrix element $-t$, with $t>0$. The sum of all four is an eigenvector with energy $\varepsilon-3t$, called $a_1$. Any combination whose coefficients add to zero has energy $\varepsilon+t$, because for each orbital the other three coefficients sum to minus its own. There are three independent combinations of this kind, the triplet $t_2$. Four electrons fill $a_1$ with two and leave two for three degenerate orbitals.

Place the vacancy at the origin and the neighbours along $(1,1,1)$, $(-1,-1,1)$, $(1,-1,-1)$ and $(-1,1,-1)$. Multiply their $x$ and $y$ coordinates by $1-q$ and their $z$ coordinates by $1+2q$. Atom 1 moves by $(d/\sqrt3)(-q,-q,2q)$. For the other atoms each component is multiplied by the sign of the corresponding coordinate. Every atom thus moves a distance $\sqrt2\,d|q|$ perpendicular to its line to the vacancy. For $q>0$, atoms 1 and 2 approach each other, as do 3 and 4. Their separation lies in the $xy$ plane and changes by the factor $1-q$. The other four separations have equal components along $z$ and one in-plane axis, so to first order they change by $1+\frac12(-q+2q)=1+\frac q2$.

Let the coupling be $t_p$ within the two pairs and $t_u$ between them. If it depends on separation, with $g=-dt/d\ln r$, then to first order

$$t_p=t+gq,\qquad t_u=t-\tfrac12gq .$$

The four atoms remain equivalent, so they share one $\varepsilon$. It has no linear change: the three distortions with long axis $x$, $y$ or $z$ would change it equally, yet their displacements add to zero. The eigenvectors can be written down directly:

- $(1,1,1,1)$ has energy $\varepsilon-t_p-2t_u=\varepsilon-3t$, unchanged to first order.
- $(1,1,-1,-1)$ has energy $\varepsilon-t_p+2t_u=\varepsilon+t-2gq$.
- $(1,-1,0,0)$ and $(0,0,1,-1)$ have energy $\varepsilon+t_p=\varepsilon+t+gq$.

The triplet splits into a singlet and a doublet with its mean energy unchanged. The filled levels and the pair repulsion have no linear term either, by the same argument as for $\varepsilon$. The two triplet electrons occupy whichever level is lower:

$$\Delta E=-4gq\quad(q>0),\qquad \Delta E=-2g|q|\quad(q<0),$$

plus terms of order $q^2$. For $g>0$ both directions lead downhill, and pairing is twice as steep. The symmetric arrangement cannot be a minimum while $g\neq0$. This is the Jahn-Teller effect.

The mechanism needs a suitable occupation. If the triplet is empty or full, the linear terms cancel. They also cancel with one electron in each orbital, since $-2g+g+g=0$. In the neutral vacancy this filling needs a third triplet electron, raised from $a_1$. Repulsion between electrons, absent here, raises states with doubly filled orbitals more than such spin-aligned states, and so reduces the advantage of pairing electrons in the lowest level.

**Does the distortion come from the triplet?**

The full crystal has many more couplings than the four-orbital sketch. Symmetry still makes one triplet level shift twice as far as the other two, in the opposite direction. Which side is steeper, and how steep it is, must be computed. The neighbours were first relaxed with tetrahedral symmetry kept. They moved inward by 0.153 bohr, and the energy fell by 0.0036 Ry. At that geometry a threefold level holds one electron pair. It lies 0.064 Ry above the next level down. In the full crystal these levels spread beyond the four dangling hybrids, so this spacing should not be read as $4t$.

Starting from there, the energy slope on the pairing side is $-0.643$ Ry per unit $q$, and on the other side $-0.322$ Ry per unit $|q|$. The ratio is 1.997, against the predicted 2. Twice the slope of the lowest triplet level is also $-0.643$ Ry, so the linear gain is that of the two electrons in this level. To obtain $g$, note that $q$ here measures displacements in units of the ideal bond length, while the neighbours now sit at $1-0.153/4.40=0.965$ of that distance from the vacancy. Separations therefore change by fractions with $q/0.965$ in place of $q$, and $g=0.965\times0.643/4=0.155$ Ry. This is an effective value for the sketch. The triplet level spreads onto other atoms, so it is not the derivative of the bare coupling between two hybrids.

The control is to remove those two electrons. The slope then drops to 0.0004 Ry per unit $q$, below one part in a thousand of its former size. Symmetry requires zero. The remainder is the error of the finite-difference formula, which cancels the quadratic term but not the cubic one: it falls by a factor of four each time the step is halved. These slopes, their ratio and the control were tested, with tolerances of a few per cent or less.

**The relaxed vacancy**

Next the common $xy$ factor and the $z$ factor were varied independently, with all other atoms fixed. Local searches were started on both sides of the symmetric point, and the lower result was kept. It is the paired one. Two neighbour separations are 6.63 bohr and four are 6.85 bohr, against 7.19 bohr in the ideal crystal. All six have shortened, two of them more than the rest.

These lengths give the size of the distortion. The paired separation fixes the $xy$ factor:

$$1+a=\frac{6.631}{7.185}=0.923 .$$

Each other separation has one in-plane and one $z$ component, equal in the ideal crystal, so

$$(1+c)^2=2\left(\frac{6.851}{7.185}\right)^2-(1+a)^2=0.967,$$

which gives $1+c=0.983$. A uniform scaling changes $a$ and $c$ equally, while the tetragonal part contributes $-q$ and $+2q$. Hence $q=(c-a)/3=0.020$.

The further energy gain is 0.0060 Ry. If the energy on the pairing side were a linear term plus a quadratic form, the gain at the minimum would be half the initial slope times $q$: the quadratic form gives back half of what the linear term supplies. This holds even when the inward displacement readjusts, since the starting point has no slope in that direction. The estimate is $\frac12(0.643)(0.020)=0.0064$ Ry. It exceeds the computed gain by less than a tenth of that gain, a measure of higher-order terms and rounding.

The budget for these restricted displacements is

$$E_f=0.8981+0.0311-0.4491-0.0036-0.0060=0.4705\ {\rm Ry},$$

or 6.40 eV. This is 0.52 of the four-bond estimate.

The sizes deserve attention. The reservoir returns 0.449 Ry, whereas the two relaxation gains together amount to 0.0096 Ry, about 2 per cent of the ideal formation energy. In this model the reservoir term dominates the correction to $4E_b$, with $\delta$ offsetting a little of it, and the restricted reconstruction allowed here plays a small part. That division is not general. Here only four atoms move, in tetragonal patterns. Once these four may move in less symmetric ways, the two-pair geometry is no longer a minimum. They settle 0.028 Ry lower, with one separation of 6.71 bohr, four of 7.48 bohr and one of 8.24 bohr. Releasing all atoms from the paired geometry lowers the formation energy to 0.422 Ry, a total relaxation gain of about 0.058 Ry, or 12 per cent of the ideal value. For this cell and model the relaxed value is therefore an upper bound.

**How far the numbers can be trusted**

A periodic cell contains a lattice of vacancies, and its size also determines which crystal wave vectors are sampled. In a cell of 216 atoms the ideal formation energy is 0.502 Ry instead of 0.480 Ry. This change of 0.022 Ry is more than twice the relaxation gain. The absolute formation energy is therefore not converged to the digits of the budget, and "about half a rydberg" is a fair reading for the ideal vacancy and for these restricted displacements.

The gain is steadier. With the same neighbour displacements the larger cell gives $0.5016-0.4920=0.0096$ Ry, as before. The non-additivity is less steady. The larger cell has $4E_b=0.9004$ Ry and thus $E_{\rm coh}=0.4502$ Ry, so

$$\delta=0.5016+0.4502-0.9004=0.0514\ {\rm Ry}.$$

It is positive in both cells, but its value is not settled. In a cell of 512 atoms the ideal formation energy is 0.504 Ry, $\delta$ is 0.054 Ry, and the gain for the same displacements is 0.0092 Ry. None of this rescues the estimate $4E_b$: the distorted vacancy costs 0.55 of it in the larger cell. The numerical output below lists the inputs and results.

**When the reservoir is not unique**

For a compound the objection becomes stronger, because a count of cut bonds cannot even specify the question. In SiC, a silicon vacancy has

$$E_f=E_{\rm hole}-E_{\rm full}+\mu_{\rm Si}.$$

Equilibrium with the compound requires $\mu_{\rm Si}+\mu_{\rm C}=\mu_{\rm SiC}$, with $\mu_{\rm SiC}$ the energy per formula unit. Neither element may precipitate, so $\mu_{\rm Si}\le\mu_{\rm Si}^{0}$ and $\mu_{\rm C}\le\mu_{\rm C}^{0}$, where the superscript marks the elemental solid. Substituting $\mu_{\rm C}=\mu_{\rm SiC}-\mu_{\rm Si}$ into the second condition gives

$$\mu_{\rm SiC}-\mu_{\rm C}^{0}\le\mu_{\rm Si}\le\mu_{\rm Si}^{0}.$$

The formation energy can vary over a width $\mu_{\rm Si}^{0}+\mu_{\rm C}^{0}-\mu_{\rm SiC}$, the energy released when the compound forms from its elements. The same hole, with the same cut bonds, costs less under silicon-poor conditions than under silicon-rich ones.

**Recommendation**

The manuscript's $4E_b$ should be presented as an independent-bond estimate for taking an atom to vacuum with its neighbours frozen. To obtain a formation energy, the author must name the reservoir, compute the energy of the crystal with the hole instead of assuming additive bonds, and relax the neighbours and the atoms around them without imposing any symmetry. A relaxation that keeps tetrahedral symmetry would miss the 0.0060 Ry found here for four moving atoms, the larger of the two relaxation gains. With all atoms of the 64-atom cell free, it gains 0.018 Ry and misses about 0.041 Ry.

## Table of computed values

```
MODEL INPUT
bond length: 4.40 bohr
s orbital energy: -0.4500 Ry
p orbital energy: 0.0000 Ry
hopping ss sigma: -0.1500 Ry
hopping sp sigma: 0.1400 Ry
hopping pp sigma: 0.2200 Ry
hopping pp pi: -0.0600 Ry
hopping decay exponent: 2.0 (no unit)
repulsion decay exponent: 4.5 (no unit)
decay cutoff radius / bond length: 1.6 (no unit)
fitted repulsion per bond: 0.2516 Ry
BULK, 64-atom cell
free model atom energy: -0.9000 Ry
bulk energy per atom mu: -1.3491 Ry
gap at sampled wave vectors: 0.1608 Ry
cohesive energy: 0.4491 Ry
bond energy E_b: 0.2245 Ry
cohesive energy, denser sampling: 0.4502 Ry
INDEPENDENT-BOND LIMIT
hybrid coupling: 0.3237 Ry
bond energy: 0.3959 Ry
removal to vacuum: 1.5836 Ry
formation with reservoir: 0.7918 Ry
VACANCY BUDGET, 64-atom cell
four bond energies: 0.8981 Ry
four bond energies: 12.22 eV
ideal removal to vacuum: 0.9292 Ry
non-additivity delta: 0.0311 Ry
ideal formation energy: 0.4801 Ry
symmetric relaxation gain: 0.0036 Ry
symmetric formation energy: 0.4765 Ry
further Jahn-Teller gain: 0.0060 Ry
relaxed formation energy: 0.4705 Ry
relaxed formation energy: 6.40 eV
relaxed / four bond energies: 0.524 (no unit)
JAHN-TELLER TEST, q = displacement / (bond length * sqrt(2))
t2 level above highest level below it: 0.0640 Ry
energy slope, pairing side: -0.6428 Ry per unit q
energy slope, opposite side: -0.3219 Ry per unit |q|
slope ratio: 1.997 (no unit)
twice lowest t2 level slope: -0.6432 Ry per unit q
energy slope with empty t2: 0.000389 Ry per unit q
NEIGHBOUR GEOMETRY
radial symmetric displacement: -0.153 bohr
ideal neighbour separation: 7.185 bohr
two paired separations: 6.631 bohr
four other separations: 6.851 bohr
216-atom cell, same neighbour displacements
four bond energies: 0.9004 Ry
ideal formation energy: 0.5016 Ry
distorted formation energy: 0.4920 Ry
```
